\section*{Why a High-Mobility Minority Layer Can Dominate the Hall Signal}

\section{Two layers that carry equal currents}

Take two conducting electron layers, joined at their contacts and edges, with equal sheet conductances. Layer 1 has many slow electrons and layer 2 has few fast ones. A field $E_x$ drives the current and a weak magnetic field $B$ points along $z$. An electron has charge $-e$ and drifts with $v_x=-\mu E_x$, where $\mu>0$ is its mobility. The transverse force on it is $-e(E_y-v_xB)$. In an isolated layer this force must vanish on average, so
\begin{equation}
E_y=v_xB=-\mu B E_x .
\end{equation}
The fast layer therefore asks for a larger transverse field than the slow one. Once joined, the layers must share one $E_y$. Since their conductances are equal, the transverse currents cancel when $E_y$ is the plain average of the two demands:
\begin{equation}
E_y=-\tfrac12(\mu_1+\mu_2)BE_x .
\end{equation}
The Hall mobility, defined by $\mu_H=|E_y/(BE_x)|$ in weak field, is the midpoint of the two mobilities. For $\mu_1=40$ and $\mu_2=500$ cm$^2$/Vs it is 270 cm$^2$/Vs. Equal conductance requires $n_1\mu_1=n_2\mu_2$, so layer 2 needs only $n_2/n_1=0.08$. The two layers supply this Hall field in the ratio $\mu_2/\mu_1=12.5$, although they carry equal currents.

\section{What one layer contributes}

Let layer $i$ have sheet density $n_i$, one relaxation time $\tau_i$ and an isotropic in-plane mass $m$. Between collisions
\begin{align}
\dot v_x&=-\frac em(E_x+v_yB), & \dot v_y&=-\frac em(E_y-v_xB).
\end{align}
With $u=v_x+iv_y$ and $\mathcal E=E_x+iE_y$, adding $i$ times the second equation to the first gives
\begin{equation}
\dot u=-\frac em\mathcal E+i\frac{eB}{m}u .
\end{equation}
Collisions randomize the velocity, so on average $u=0$ just after one. The time $t$ since the last collision has probability density $e^{-t/\tau_i}/\tau_i$. Integration by parts, whose boundary terms vanish, gives
\begin{align}
\langle u\rangle&=\int_0^\infty \frac{e^{-t/\tau_i}}{\tau_i}\,u\,dt
=\int_0^\infty e^{-t/\tau_i}\,\dot u\,dt\nonumber\\
&=-\frac{e\tau_i}{m}\mathcal E+i\frac{eB\tau_i}{m}\langle u\rangle .
\end{align}
Set $\mu_i=e\tau_i/m$ and $\beta_i=\mu_iB$. Then $\langle u\rangle=-\mu_i\mathcal E/(1-i\beta_i)$. The sheet current is $-en_i\langle u\rangle$. With $G_i=en_i\mu_i$, its real and imaginary parts are
\begin{align}
j_{x,i}&=\frac{G_i(E_x-\beta_iE_y)}{1+\beta_i^2}, &
j_{y,i}&=\frac{G_i(E_y+\beta_iE_x)}{1+\beta_i^2}. \label{layer}
\end{align}

In weak field, $\beta_i\ll1$, and $E_y$ is itself of first order in $B$. To first order
\begin{equation}
j_{x,i}=en_i\mu_iE_x,\qquad
j_{y,i}=en_i\mu_iE_y+en_i\mu_i^2BE_x . \label{weak}
\end{equation}
The last term is the origin of the squared weight. One factor $\mu_i$ gives the forward velocity on which the magnetic force acts. The other gives the sideways drift produced by that force. Numerical integration of the trajectories at $E_y=0$ and $B=0.01$ T confirms this: doubling $\mu_1$ from 40 to 80 cm$^2$/Vs multiplies the transverse current per electron by 4.

\section{Adding the layers}

Both layers are fed by the current contacts and exchange current freely, so they share $E_x$ and $E_y$. Only the total transverse current must vanish:
\begin{equation}
0=eE_y\sum_i n_i\mu_i+eBE_x\sum_i n_i\mu_i^2 .
\end{equation}
Write $G=G_1+G_2$ and $R_H=E_y/(j_xB)$. Since $j_x=GE_x$,
\begin{equation}
R_H=-\frac{n_1\mu_1^2+n_2\mu_2^2}{e(n_1\mu_1+n_2\mu_2)^2}.
\end{equation}
The negative sign is that of the electrons. The Hall mobility is
\begin{equation}
\mu_H=|R_H|G=\frac{n_1\mu_1^2+n_2\mu_2^2}{n_1\mu_1+n_2\mu_2}
=\frac{G_1}{G}\mu_1+\frac{G_2}{G}\mu_2 . \label{muH}
\end{equation}
The Hall signal weights carriers by $\mu^2$. The Hall mobility is an average of mobilities weighted by conductance, so it lies between $\mu_1$ and $\mu_2$.

\section{Weighing the contributions}

To isolate layer 2, remove the magnetic force from it but keep its conductance. The term $n_2\mu_2^2$ disappears from the transverse balance, while $G$ is unchanged. The Hall signal then loses the fraction
\begin{equation}
s_2=\frac{n_2\mu_2^2}{n_1\mu_1^2+n_2\mu_2^2}.
\end{equation}
Layer 2 supplies more than half of the signal when $n_2\mu_2^2>n_1\mu_1^2$, that is,
\begin{equation}
\frac{n_2}{n_1}>\left(\frac{\mu_1}{\mu_2}\right)^2 .
\end{equation}
For $\mu_H$ to lie nearer $\mu_2$ than $\mu_1$, its weight $G_2/G$ in (\ref{muH}) must exceed one half. This is the stronger condition
\begin{equation}
\frac{n_2}{n_1}>\frac{\mu_1}{\mu_2}.
\end{equation}
Between the two thresholds, layer 2 dominates the Hall signal but carries less than half of the current.

Consider rough, round parameters in the regime of a MgZnO/ZnO heterostructure at 77 K. Layer 1 is a heavily doped, defective layer at the substrate, with $n_1=8\times10^{13}$ cm$^{-2}$ and $\mu_1=40$ cm$^2$/Vs. Layer 2 is a confined electron gas with $n_2=5\times10^{12}$ cm$^{-2}$ and $\mu_2=500$ cm$^2$/Vs. The ratio $n_2/n_1=0.0625$ lies between the thresholds 0.0064 and 0.08. The sums are
\begin{align}
\sum n\mu&=(3.2+2.5)\times10^{15}=5.7\times10^{15}\ \mathrm{V^{-1}s^{-1}},\\
\sum n\mu^2&=(0.128+1.25)\times10^{18}\nonumber\\
&=1.378\times10^{18}\ \mathrm{cm^2V^{-2}s^{-2}}.
\end{align}
Layer 2 holds 5.9\% of the carriers, carries 44\% of the current and gives 91\% of the Hall signal. With its magnetic force removed, the trajectory calculation leaves 9.3\% of the signal. The Hall mobility is
\begin{equation}
\mu_H=\frac{1.378\times10^{18}}{5.7\times10^{15}}
=242\ \mathrm{cm^2/Vs}=0.0242\ \mathrm{m^2/Vs}.
\end{equation}
This is six times $\mu_1$, yet still below the midpoint of 270 cm$^2$/Vs. An average weighted by density would give 67 cm$^2$/Vs.

Now vary $\mu_2$ with both densities and $\mu_1$ held fixed. For $\mu_2=250$, 500, 1000 and 2000 cm$^2$/Vs, the Hall mobility is 99, 242, 625 and 1525 cm$^2$/Vs. Subtracting (\ref{muH}) from $\mu_2$ gives the shortfall
\begin{equation}
\mu_2-\mu_H=\frac{n_1\mu_1(\mu_2-\mu_1)}{n_1\mu_1+n_2\mu_2}
\longrightarrow\frac{n_1\mu_1}{n_2}\quad(\mu_2\to\infty).
\end{equation}
The ratio $\mu_H/\mu_2$ tends to one, but the difference tends to 640 cm$^2$/Vs here. The parallel layer never drops out of the absolute value.

\section{The density that the measurement reports}

A one-layer reading of the data assigns the density
\begin{equation}
n_H=\frac1{e|R_H|}=\frac{(\sum n\mu)^2}{\sum n\mu^2}.
\end{equation}
Compare it with $N=n_1+n_2$. Expanding the products,
\begin{align}
N\sum n\mu^2-\left(\sum n\mu\right)^2
&=n_1n_2(\mu_1^2+\mu_2^2)-2n_1n_2\mu_1\mu_2\nonumber\\
&=n_1n_2(\mu_1-\mu_2)^2,
\end{align}
because the terms in $n_1^2$ and $n_2^2$ cancel. Division by $\sum n\mu^2$ gives
\begin{equation}
N-n_H=\frac{n_1n_2(\mu_1-\mu_2)^2}{n_1\mu_1^2+n_2\mu_2^2}\ge0 .
\end{equation}
In the example $n_H=2.4\times10^{13}$ cm$^{-2}$, against a true total of $8.5\times10^{13}$ cm$^{-2}$. It is neither $n_1$ nor $n_2$. The product $en_H\mu_H=G$ gives the correct sheet resistance of 1095 ohm, so agreement with the resistance does not validate the two factors separately. If $\mu_1\to0$ at fixed densities, then $n_H\to n_2$ and $\mu_H\to\mu_2$: immobile electrons are invisible to this measurement.

\section{The layers must exchange current}

Each layer still has a transverse current. Equation (\ref{weak}) with $E_y=-\mu_HBE_x$ gives
\begin{equation}
\frac{j_{y,2}}{j_x}=\frac{G_2}{G}(\mu_2-\mu_H)B
=\frac{G_1G_2}{G^2}(\mu_2-\mu_1)B,
\end{equation}
where $\mu_2-\mu_H=G_1(\mu_2-\mu_1)/G$ was used. Layer 1 carries the opposite current. At 1 T the ratio is 0.011. If the layers are not joined along the edges of the bar, this loop must close through the material between them.

Let that material have conductance $g$ per unit area, and let the bar extend over $-w/2<y<w/2$. With potentials $V_i(y)$, current conservation reads
\begin{align}
j_{y,i}&=G_i(-V_i'+\mu_iBE_x),\\
j_{y,1}'&=-g(V_1-V_2),\qquad j_{y,2}'=g(V_1-V_2).
\end{align}
Hence $V_1''=gD/G_1$ and $V_2''=-gD/G_2$, where $D=V_1-V_2$. Their difference is
\begin{equation}
D''=\frac{D}{\lambda^2},\qquad \frac1{\lambda^2}=g\left(\frac1{G_1}+\frac1{G_2}\right).
\end{equation}
No current leaves at the edges, so there $V_i'=\mu_iBE_x$ and $D'=(\mu_1-\mu_2)BE_x$. Equal slopes at both edges select the odd solution
\begin{equation}
D=-(\mu_2-\mu_1)BE_x\lambda\,\frac{\sinh(y/\lambda)}{\cosh(w/2\lambda)} .
\end{equation}
The total transverse current is zero at every $y$, so $G_1V_1'+G_2V_2'=G\mu_HBE_x$. Substitute $V_1=V_2+D$, integrate across the bar and divide by $wBE_x$. A voltage probe that touches only layer 2 reads
\begin{equation}
\mu_{\rm probe}=\mu_H+\frac{G_1}{G}(\mu_2-\mu_1)\frac{2\lambda}{w}\tanh\frac{w}{2\lambda}.
\end{equation}
For $w\gg\lambda$ this tends to $\mu_H$. For $w\ll\lambda$ the product of the last two factors, $(2\lambda/w)\tanh(w/2\lambda)$, tends to one and the reading is $\mu_2$: without exchange, the layer shows its own Hall field.

Take 300 nm of ZnO between the layers, with $10^{15}$ electrons per cm$^3$ of mobility 200 cm$^2$/Vs, and assume that no barrier or depleted region at its interfaces adds resistance. Then $\lambda=4.6\ \mu$m. In a bar 1000 $\mu$m wide the probe reads 244 instead of 242 cm$^2$/Vs. Conduction along this material lowers $\mu_H$ by only about 0.04 cm$^2$/Vs.

\section{Strong field removes the squared weight}

For arbitrary $B$ within the same classical model, sum (\ref{layer}) using
\begin{equation}
a=\sum_i\frac{G_i}{1+\beta_i^2},\qquad b=\sum_i\frac{G_i\beta_i}{1+\beta_i^2}.
\end{equation}
Then $j_x=aE_x-bE_y$ and $0=aE_y+bE_x$. Eliminating $E_y$ gives
\begin{equation}
R_H=-\frac{b}{B(a^2+b^2)},\qquad R_s=\frac{E_x}{j_x}=\frac{a}{a^2+b^2}.
\end{equation}
Put everything over $Q=(1+\beta_1^2)(1+\beta_2^2)$. Since $a+ib=\sum_iG_i/(1-i\beta_i)$, its squared modulus is
\begin{equation}
a^2+b^2=\frac{G^2+(G_1\beta_2+G_2\beta_1)^2}{Q},
\end{equation}
with $G_1\beta_2+G_2\beta_1=eN\mu_1\mu_2B$. Likewise
\begin{equation}
b=\frac{eB}{Q}\left(\sum n\mu^2+N\mu_1^2\mu_2^2B^2\right).
\end{equation}
Therefore
\begin{equation}
|R_H|=\frac{\sum n\mu^2+N\mu_1^2\mu_2^2B^2}
{e\left[(\sum n\mu)^2+N^2\mu_1^2\mu_2^2B^2\right]}
\longrightarrow\frac1{eN}\quad(B\to\infty).
\end{equation}
In the classical strong-field limit every electron counts equally. The two terms of the denominator are equal at 33.5 T in the example. There $|R_H|$ lies halfway between its weak-field and strong-field values, still 2.3 times $1/eN$. At that field $\mu_2B=1.7$ and the cyclotron energy $\hbar eB/m$, for $m=0.28$ electron masses, is about $2k_BT$ at 77 K. Landau quantization of layer 2 therefore sets in before the classical limit is reached. At 1 T, $\mu_2B=0.05$ and $|R_H|$ is only 0.06\% below its weak-field value. For the resistance, $a=(G+G_1\beta_2^2+G_2\beta_1^2)/Q$, and the terms in $G_1^2$ and $G_2^2$ cancel in
\begin{equation}
GR_s-1=\frac{G_1G_2(\beta_1-\beta_2)^2}{G^2+(G_1\beta_2+G_2\beta_1)^2}.
\end{equation}
This magnetoresistance is 0.05\% at 1 T. A sweep to 1 T would need better precision than this to see the effect, and precision alone would not identify the second layer. A spread of relaxation times within one layer also gives a positive magnetoresistance, and weak localization in the poorly conducting layer 1 can give a negative one of comparable or larger size.

\section{Corrections and the real heterostructure}

Within layer 2 the relaxation time may depend on energy $\varepsilon$. Each energy is then a parallel channel, and $n_2\mu_2^2$ becomes $rn_2\mu_2^2$ at fixed drift mobility, with $r=\langle\tau^2\rangle/\langle\tau\rangle^2$. In two dimensions the average carries the weight $\varepsilon(-df/d\varepsilon)$, where $f$ is the Fermi function: the density of states is constant and the squared velocity is proportional to $\varepsilon$. With $m=0.28$ electron masses, the Fermi energy $\pi\hbar^2n_2/m$ is 43 meV, against $k_BT=6.6$ meV. For $\tau\propto\varepsilon$ the integrals give $r=1.06$, which raises $\mu_H$ to 256 cm$^2$/Vs.

Layer 2 was also treated as a single confined level. In a triangular well with a hard wall and the mean field $en_2/(2\epsilon)=0.53$ MV/cm, for relative permittivity 8.5, the second level lies 127 meV above the first. This constant-field estimate is too large for the real well. The field there falls to zero behind the electrons that produce it, so the well flattens and the second level lies much lower, within a few $k_BT$ of the Fermi energy. A small part of the electrons can then occupy higher levels with other mobilities, and a single mobility for layer 2 is an approximation.

The weakest assumption concerns layer 1. Its mean free path is $\ell=v_F\tau_1=\hbar k_F\mu_1/e$. For a thickness of 20 nm, $k_F=(3\pi^2n_1/20\,\mathrm{nm})^{1/3}$ gives $k_F\ell=2.9$. Semiclassical transport requires $k_F\ell\gg1$, so quantum corrections of relative order $1/(k_F\ell)$, about a third, are possible. To gauge their effect, reduce $\mu_1$ by this fraction, to 26 cm$^2$/Vs, with all else fixed. The Hall mobility rises to 283 cm$^2$/Vs, or 17\%. The rise follows from
\begin{equation}
\frac{\partial\mu_H}{\partial\mu_1}=\frac{n_1(2\mu_1-\mu_H)}{n_1\mu_1+n_2\mu_2},
\end{equation}
which is negative when $\mu_1<\mu_H/2$: a poorer parallel layer takes less current and dilutes the Hall mobility less. The new value lies above the new midpoint of 263 cm$^2$/Vs. The dominance of layer 2 in the signal is therefore robust here, but the side of the midpoint on which $\mu_H$ falls is not.

In real ZnO films on mismatched substrates, a defective conducting layer near the substrate can act as layer 1. The parameters above are rough model values; electron gases in high-quality structures at low temperature can have far higher mobilities. A real defective layer is also graded in depth, which breaks the assumption of one mobility per layer. Suppose its mobility varies with a standard deviation equal to its mean, while $n_1$ and $G_1$ stay fixed. Then $n_1\mu_1^2$ doubles, and since this term supplies 9\% of the signal, $\mu_H$ rises by 9\%. The poor metallic conduction of layer 1 moves the result most only if its correction is as large as the third assumed above. That size is an order-of-magnitude gauge: a reduction of $\mu_1$ by a fifth raises $\mu_H$ by 9\%, no more than the grading does. The values used in these estimates are collected in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
n1: 8e+13 cm^-2
mu1: 40 cm2/Vs
n2: 5e+12 cm^-2
mu2: 500 cm2/Vs
temperature: 77 K
layer 2 share of carriers: 5.882 %
layer 2 share of conductance: 43.86 %
layer 2 share of Hall signal: 90.71 %
n2/n1: 0.0625
n2/n1 threshold, half of signal: 0.0064
n2/n1 threshold, mobility midpoint: 0.08
G1: 0.5127 mS
G2: 0.4005 mS
sheet resistance: 1095 ohm
|R_H| sheet: 26.47 ohm/T
Hall mobility: 241.8 cm2/Vs
Hall mobility in SI: 0.02418 m2/Vs
midpoint of mobilities: 270 cm2/Vs
density-weighted mobility: 67.06 cm2/Vs
apparent density n_H: 2.358e+13 cm^-2
true total density: 8.5e+13 cm^-2
transverse current ratio, mobility doubled: 4
signal left, no magnetic force in layer 2: 9.289 %
circulating j_y2/j_x at 1 T: 0.01133
Hall mobility if mu2 = 250 cm2/Vs: 98.99 cm2/Vs
Hall mobility if mu2 = 500 cm2/Vs: 241.8 cm2/Vs
Hall mobility if mu2 = 1000 cm2/Vs: 625.4 cm2/Vs
Hall mobility if mu2 = 2000 cm2/Vs: 1525 cm2/Vs
mu2 B at 1 T: 0.05
change of R_H at 1 T: -0.0642 %
magnetoresistance at 1 T: 0.0521 %
crossover field: 33.5 T
Fermi energy of layer 2: 42.7 meV
thermal energy kT: 6.64 meV
Hall factor of layer 2: 1.063
Hall mobility with Hall factor: 255.6 cm2/Vs
mass / electron mass: 0.28
relative permittivity: 8.5
mean field in well: 0.532 MV/cm
gap to second confined level: 127 meV
mean depth of confined state: 2.13 nm
spacer thickness: 300 nm
spacer electron density: 1e+15 cm^-3
spacer mobility: 200 cm2/Vs
Hall mobility with spacer conduction: 241.7 cm2/Vs
transfer length: 4.59 um
bar width: 1000 um
Hall mobility, probe on layer 2 only: 244.1 cm2/Vs
thickness of layer 1: 20 nm
k_F l of layer 1: 2.95
k_F l of layer 2: 10.3
mu1 reduced by fraction 1/(k_F l): 26.4 cm2/Vs
Hall mobility with reduced mu1: 283 cm2/Vs
\end{verbatim}
